# Helicity amplitudes: which quantities two correct codes must share: a program that tests the result

```python
"""Phase-invariant comparison of helicity amplitudes in massless tree-level QED.

Process: e-(p1) e+(p2) -> mu-(p3) mu+(p4) photon(k).
Labels: chirality L/R of the electron line, chirality L/R of the muon line,
photon helicity +1/-1.  Result under test: individual complex amplitudes depend
on the phases of external states, whereas moduli and face products such as
  P = M(LL+) M(RR+) M(RL+)^* M(LR+)^* = 4 e^12 (J.J)^2 T^2 / (s s')^2
do not.  J is the classical emission current and T a trace of four momenta;
s and s' are the squared masses of the electron and muon pairs.
Code A: Feynman diagrams with Dirac matrices.  Code B: spinor-product formula.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.spatial.transform import Rotation

charge = np.sqrt(4 * np.pi * constants.alpha)
metric = np.array([1.0, -1.0, -1.0, -1.0])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
sigma = np.concatenate([[np.eye(2)], pauli])
sigma_bar = np.concatenate([[np.eye(2)], -pauli])
zero2 = np.zeros((2, 2))
gamma = np.array([np.block([[zero2, sigma[m]], [sigma_bar[m], zero2]])
                  for m in range(4)])
labels = list(itertools.product("LR", "LR", (1, -1)))


def dot(a, b):
    return np.sum(metric * a * b)


def slash(a):
    return np.einsum("m,mij->ij", metric * a, gamma)


def name(label):
    return label[0] + label[1] + ("+" if label[2] == 1 else "-")


def degrees(z):
    return np.degrees(np.angle(z))


def kinematics(root_s, x3, x4, euler_degrees):
    """Massless momenta p1, p2, p3, p4, k in the centre-of-mass frame."""
    beam = root_s / 2
    x_photon = 2 - x3 - x4
    cos34 = 1 - 2 * (1 - x_photon) / (x3 * x4)
    n3 = np.array([1.0, 0.0, 0.0])
    n4 = np.array([cos34, np.sqrt(1 - cos34**2), 0.0])
    turn = Rotation.from_euler("zyz", euler_degrees, degrees=True)
    v3, v4 = turn.apply(beam * x3 * n3), turn.apply(beam * x4 * n4)
    return np.array([[beam, 0, 0, beam], [beam, 0, 0, -beam],
                     [beam * x3, *v3], [beam * x4, *v4],
                     [beam * x_photon, *(-v3 - v4)]])


# ---------- Code A: diagrams, angular spinors, transverse polarizations
def angles(p):
    return np.arccos(np.clip(p[3] / p[0], -1, 1)), np.arctan2(p[2], p[1])


def spinor_a(p, chirality):
    theta, phi = angles(p)
    c, s = np.cos(theta / 2), np.sin(theta / 2)
    if chirality == "R":
        w = np.array([0, 0, c, s * np.exp(1j * phi)])
    else:
        w = np.array([-s * np.exp(-1j * phi), c, 0, 0])
    return np.sqrt(2 * p[0]) * w


def polarization_a(k, h):
    theta, phi = angles(k)
    e1 = np.array([0, np.cos(theta) * np.cos(phi),
                   np.cos(theta) * np.sin(phi), -np.sin(theta)])
    e2 = np.array([0, -np.sin(phi), np.cos(phi), 0])
    return (-h * e1 - 1j * e2) / np.sqrt(2)


def diagrams(p, spinors, eps_conj):
    """Emission from the electron line and from the muon line, separately."""
    p1, p2, p3, p4, k = p
    w1, w2, w3, w4 = spinors
    bar2, bar3 = w2.conj() @ gamma[0], w3.conj() @ gamma[0]
    e_slash = slash(eps_conj)
    current_e = np.array([bar2 @ g @ w1 for g in gamma])
    current_mu = np.array([bar3 @ g @ w4 for g in gamma])
    emit_e = np.array([bar2 @ (
        g @ slash(p1 - k) @ e_slash / (-2 * dot(p1, k))
        + e_slash @ slash(k - p2) @ g / (-2 * dot(p2, k))) @ w1 for g in gamma])
    emit_mu = np.array([bar3 @ (
        e_slash @ slash(p3 + k) @ g / (2 * dot(p3, k))
        - g @ slash(p4 + k) @ e_slash / (2 * dot(p4, k))) @ w4 for g in gamma])
    initial = dot(emit_e, current_mu) / (2 * dot(p3, p4))
    final = dot(current_e, emit_mu) / (2 * dot(p1, p2))
    return -charge**3 * np.array([initial, final])


def line_spinors(p, a, b, maker):
    return [maker(p[i], c) for i, c in enumerate((a, a, b, b))]


def code_a(p):
    return {(a, b, h): diagrams(p, line_spinors(p, a, b, spinor_a),
                                polarization_a(p[4], h).conj())
            for a, b, h in labels}


# ---------- Code B: spinor products with another choice of phases
def chi_b(p):
    seed = np.array([1, 1j]) / np.sqrt(2)
    v = (p[0] * np.eye(2) + np.einsum("i,ijk->jk", p[1:], pauli)) @ seed
    return v * np.sqrt(2 * p[0]) / np.linalg.norm(v)


def spinor_b(p, chirality):
    x = chi_b(p)
    if chirality == "R":
        return np.array([0, 0, x[0], x[1]])
    return np.array([x[1].conj(), -x[0].conj(), 0, 0])


def angle_products(p):
    x = [chi_b(q) for q in p]
    return np.array([[u[1] * v[0] - u[0] * v[1] for v in x] for u in x])


def code_b(p):
    z = angle_products(p)
    soft = z[0, 1] / (z[0, 4] * z[1, 4]) - z[2, 3] / (z[2, 4] * z[3, 4])
    common = -charge**3 * 2 * np.sqrt(2) * soft / (z[0, 1] * z[2, 3])
    plus = {"LL": common * z[1, 2]**2, "RR": common * z[0, 3]**2,
            "LR": -common * z[1, 3]**2, "RL": -common * z[0, 2]**2}
    flip = {"L": "R", "R": "L"}
    return {(a, b, h): plus[a + b] if h == 1
            else np.conj(plus[flip[a] + flip[b]]) for a, b, h in labels}


def polarization_b_conj(p, h):
    left, right = spinor_b(p[0], "L"), spinor_b(p[4], "L")
    vector = np.array([left.conj() @ gamma[0] @ g @ right for g in gamma])
    vector = vector / (np.sqrt(2) * angle_products(p)[0, 4])
    return vector if h == 1 else vector.conj()


def photon_factor(p, h):
    """Phase taking the outgoing photon state of code A to that of code B."""
    return -dot(polarization_a(p[4], h), polarization_b_conj(p, h))


# ---------- Face products: two labels flipped, the third held fixed
faces = {
    "e-mu, photon +": ("LL+", "RR+", "RL+", "LR+"),
    "e-mu, photon -": ("LL-", "RR-", "RL-", "LR-"),
    "e-photon, muon L": ("LL+", "RL-", "RL+", "LL-"),
    "e-photon, muon R": ("LR+", "RR-", "RR+", "LR-"),
    "mu-photon, electron L": ("LL+", "LR-", "LR+", "LL-"),
    "mu-photon, electron R": ("RL+", "RR-", "RR+", "RL-"),
}
conjugate_faces = ("e-mu, photon -", "e-photon, muon R",
                   "mu-photon, electron R")


def face_products(amplitudes):
    m = {name(key): value for key, value in amplitudes.items()}
    return {key: m[f[0]] * m[f[1]] * np.conj(m[f[2]] * m[f[3]])
            for key, f in faces.items()}


def invariant_formula(p):
    p1, p2, p3, p4, k = p
    s, s_mu = 2 * dot(p1, p2), 2 * dot(p3, p4)
    current = (p1 / dot(p1, k) - p2 / dot(p2, k)
               - p3 / dot(p3, k) + p4 / dot(p4, k))
    real = 2 * (dot(p2, p3) * dot(p1, p4) - dot(p1, p2) * dot(p3, p4)
                + dot(p2, p4) * dot(p1, p3))
    beam_direction = p1[1:] / p1[0]
    imag = s * np.dot(beam_direction, np.cross(p3[1:], p4[1:]))
    trace = real + 1j * imag
    j2 = dot(current, current)
    return 4 * charge**12 * j2**2 * trace**2 / (s * s_mu)**2, trace, j2


root_s, x3, x4 = 10.0, 0.8, 0.7
euler = (60, 50, 25)
p = kinematics(root_s, x3, x4, euler)
assert np.allclose(p[0] + p[1], p[2] + p[3] + p[4], atol=1e-12)
assert np.allclose([dot(q, q) for q in p], 0, atol=1e-12)
parts_a = code_a(p)
amp_a = {key: value.sum() for key, value in parts_a.items()}
amp_b = code_b(p)

# Each emission part is gauge invariant by itself.
for a, b in itertools.product("LR", "LR"):
    shifted = diagrams(p, line_spinors(p, a, b, spinor_a), p[4])
    assert np.max(np.abs(shifted)) < 1e-12

# Moduli agree, phases do not; exported external states convert the phases.
conversion_error = 0.0
for a, b, h in labels:
    key = (a, b, h)
    assert np.isclose(abs(amp_a[key]), abs(amp_b[key]), rtol=1e-10)
    overlap = [np.vdot(u, v) / (2 * q[0]) for u, v, q in
               zip(line_spinors(p, a, b, spinor_a),
                   line_spinors(p, a, b, spinor_b), p)]
    factor = (overlap[0] * np.conj(overlap[1] * overlap[2])
              * overlap[3] * photon_factor(p, h))
    assert np.isclose(abs(factor), 1, atol=1e-10)
    error = abs(amp_a[key] * factor - amp_b[key]) / abs(amp_b[key])
    conversion_error = max(conversion_error, error)
assert conversion_error < 1e-10
phase_gap = {key: degrees(amp_b[key] / amp_a[key]) for key in labels}
assert max(abs(x) for x in phase_gap.values()) > 5

# Face products agree between codes and with the momentum-only formula.
face_a, face_b = face_products(amp_a), face_products(amp_b)
face_formula, trace, j2 = invariant_formula(p)
for key in faces:
    expected = np.conj(face_formula) if key in conjugate_faces else face_formula
    assert np.isclose(face_a[key] / expected, 1, atol=1e-9)
    assert np.isclose(face_b[key] / expected, 1, atol=1e-9)

# Count invariants from the helicities of all five external particles.
helicity = {"L": -1, "R": 1}
columns = []
for a, b, h in labels:
    legs = (helicity[a], -helicity[a], helicity[b], -helicity[b], h)
    columns.append([int(x == value) for x in legs for value in (1, -1)])
incidence = np.array(columns).T
rank = np.linalg.matrix_rank(incidence)
assert rank == 4
order = [name(key) for key in labels]
basis_names = ["e-mu, photon +", "e-mu, photon -",
               "e-photon, muon L", "mu-photon, electron L"]
exponents = np.zeros((4, 8), dtype=int)
for row, key in enumerate(basis_names):
    for position, label in enumerate(faces[key]):
        exponents[row, order.index(label)] += 1 if position < 2 else -1
assert np.all(incidence @ exponents.T == 0)
others = [order.index(x) for x in ("RR+", "RL-", "LR-", "RR-")]
minor = np.linalg.det(exponents[:, others])
assert np.isclose(abs(minor), 1)
anchors = [order.index(x) for x in ("LL+", "RL+", "LR+", "LL-")]
assert np.linalg.matrix_rank(incidence[:, anchors]) == 4

# Ratio of final-state to initial-state emission inside one amplitude.
z = angle_products(p)
ratio = -z[2, 3] * z[0, 4] * z[1, 4] / (z[0, 1] * z[2, 4] * z[3, 4])
for key in labels:
    expected = ratio if key[2] == 1 else np.conj(ratio)
    assert np.isclose(parts_a[key][1] / parts_a[key][0], expected, rtol=1e-9)

# A mirrored event passes all modulus checks but conjugates the face product.
mirrored = p * np.array([1, 1, -1, 1])
amp_mirror = {key: value.sum() for key, value in code_a(mirrored).items()}
for key in labels:
    assert np.isclose(abs(amp_mirror[key]), abs(amp_a[key]), rtol=1e-10)
face_mirror = face_products(amp_mirror)["e-mu, photon +"]
assert np.isclose(face_mirror / np.conj(face_formula), 1, atol=1e-9)
assert abs(face_mirror / face_formula - 1) > 0.1

# With the beam in the final-state plane the face product is real.
planar = kinematics(root_s, x3, x4, (30, 90, 25))
planar_amp = {key: value.sum() for key, value in code_a(planar).items()}
planar_face = face_products(planar_amp)["e-mu, photon +"]
assert planar_face.real > 0
assert abs(planar_face.imag / planar_face.real) < 1e-9


# Linear photon polarization normal to the final-state plane, chiralities LL.
def linear_rates(p):
    """Rates: direct, all A, all B, coefficients A with amplitudes B."""
    normal = np.cross(p[2, 1:], p[3, 1:])
    linear = np.array([0, *(normal / np.linalg.norm(normal))])
    direct = diagrams(p, line_spinors(p, "L", "L", spinor_a), linear).sum()
    m_a = {h: code_a(p)["L", "L", h].sum() for h in (1, -1)}
    m_b = {h: code_b(p)["L", "L", h] for h in (1, -1)}
    c_a = {h: -dot(linear, polarization_a(p[4], h)) for h in (1, -1)}
    c_b = {h: -dot(linear, polarization_b_conj(p, h).conj()) for h in (1, -1)}
    sums = [sum(c[h] * m[h] for h in (1, -1))
            for c, m in ((c_a, m_a), (c_b, m_b), (c_a, m_b))]
    return [abs(x)**2 for x in (direct, *sums)]


rate_direct, rate_a, rate_b, rate_mixed = linear_rates(p)
assert np.isclose(rate_a / rate_direct, 1, atol=1e-9)
assert np.isclose(rate_b / rate_direct, 1, atol=1e-9)
assert abs(rate_mixed / rate_direct - 1) > 0.01
photon_gap = photon_factor(p, 1) / photon_factor(p, -1)

# Photon perpendicular to the beam: both helicities get the same phase shift,
# so that mixing the two conventions happens to be harmless.
side_euler = (30, 50, 25)
side = kinematics(root_s, x3, x4, side_euler)
assert abs(side[4, 3]) < 1e-12
side_gap = photon_factor(side, 1) / photon_factor(side, -1)
assert abs(side_gap - 1) < 1e-9
side_direct, _, _, side_mixed = linear_rates(side)
assert np.isclose(side_mixed / side_direct, 1, atol=1e-8)

print(f"centre-of-mass energy = {root_s:.1f} GeV; charge e = {charge:.6f}")
print(f"energy fractions mu-, mu+, photon = {x3:.1f}, {x4:.1f}, {2-x3-x4:.1f}")
print(f"rotations about z, y, z in turn = {euler} degrees")
print("momenta (E, px, py, pz) in GeV:")
for title, q in zip(("e-", "e+", "mu-", "mu+", "photon"), p):
    print(f"  {title:6s}", " ".join(f"{x:9.5f}" for x in q))
print("amplitude: modulus [1/GeV], phase A, phase B, B minus A [degrees]")
for key in labels:
    print(f"  {name(key)} {abs(amp_a[key]):.6e} {degrees(amp_a[key]):9.3f}"
          f" {degrees(amp_b[key]):9.3f} {phase_gap[key]:9.3f}")
print(f"largest relative error after phase conversion = {conversion_error:.1e}")
bad_a = amp_a["L", "L", 1] * np.conj(amp_a["L", "L", -1])
bad_b = amp_b["L", "L", 1] * np.conj(amp_b["L", "L", -1])
print(f"phase of M(LL+) M(LL-)^*: A {degrees(bad_a):.3f},"
      f" B {degrees(bad_b):.3f} degrees")
print(f"leg-phase rank = {rank}; independent invariant phases = {8-rank}")
print(f"s = {2*dot(p[0],p[1]):.3f} GeV^2; s' = {2*dot(p[2],p[3]):.3f} GeV^2")
print(f"J.J = {j2:.6f} GeV^-2")
print(f"T = {trace.real:.4f} + i ({trace.imag:.4f}) GeV^4")
print(f"phase of T = {degrees(trace):.3f} degrees")
print(f"P from momenta: modulus {abs(face_formula):.6e} GeV^-4,"
      f" phase {degrees(face_formula):.3f} degrees")
print("face: modulus A, modulus B [GeV^-4], phase A, phase B [degrees]")
for key in faces:
    print(f"  {key:22s} {abs(face_a[key]):.6e} {abs(face_b[key]):.6e}"
          f" {degrees(face_a[key]):9.3f} {degrees(face_b[key]):9.3f}")
print(f"final/initial emission, photon +: modulus {abs(ratio):.6f},"
      f" phase {degrees(ratio):.3f} degrees")
print(f"mirrored event: phase of P = {degrees(face_mirror):.3f} degrees")
print("linear polarization normal to final-state plane, LL, |M|^2 [GeV^-2]:")
print(f"  direct {rate_direct:.6e}; code A {rate_a:.6e}; code B {rate_b:.6e}")
print(f"  coefficients A with amplitudes B (wrong) {rate_mixed:.6e}")
print(f"  wrong/right = {rate_mixed/rate_direct:.4f}")
print(f"  photon phase shift A to B, helicity + minus helicity - ="
      f" {degrees(photon_gap):.3f} degrees")
print(f"photon perpendicular to beam, rotations {side_euler} degrees:")
print(f"  mixed/right = {side_mixed/side_direct:.4f}")
print("all assertions hold")
```

Output:

```
centre-of-mass energy = 10.0 GeV; charge e = 0.302822
energy fractions mu-, mu+, photon = 0.8, 0.7, 0.5
rotations about z, y, z in turn = (60, 50, 25) degrees
momenta (E, px, py, pz) in GeV:
  e-       5.00000   0.00000   0.00000   5.00000
  e+       5.00000   0.00000   0.00000  -5.00000
  mu-      4.00000  -0.29887   3.68285  -1.53209
  mu+      3.50000  -1.34433  -2.06020   2.48964
  photon   2.50000   1.64320  -1.62265  -0.95756
amplitude: modulus [1/GeV], phase A, phase B, B minus A [degrees]
  LL+ 1.839702e-02    75.805  -139.040   145.156
  LL- 7.531688e-03    -9.554  -122.499  -112.946
  LR+ 4.464976e-02  -104.195     8.750   112.946
  LR- 4.123891e-02    94.917   -50.239  -145.156
  RL+ 4.123891e-02    85.083    50.239   -34.844
  RL- 4.464976e-02   -75.805    -8.750    67.054
  RR+ 7.531688e-03  -170.446   122.499   -67.054
  RR- 1.839702e-02   104.195   139.040    34.844
largest relative error after phase conversion = 1.8e-15
phase of M(LL+) M(LL-)^*: A 85.358, B -16.540 degrees
leg-phase rank = 4; independent invariant phases = 4
s = 100.000 GeV^2; s' = 50.000 GeV^2
J.J = -1.801568 GeV^-2
T = -718.5643 + i (556.6704) GeV^4
phase of T = 142.235 degrees
P from momenta: modulus 2.551328e-07 GeV^-4, phase -75.530 degrees
face: modulus A, modulus B [GeV^-4], phase A, phase B [degrees]
  e-mu, photon +         2.551328e-07 2.551328e-07   -75.530   -75.530
  e-mu, photon -         2.551328e-07 2.551328e-07    75.530    75.530
  e-photon, muon L       2.551328e-07 2.551328e-07   -75.530   -75.530
  e-photon, muon R       2.551328e-07 2.551328e-07    75.530    75.530
  mu-photon, electron L  2.551328e-07 2.551328e-07   -75.530   -75.530
  mu-photon, electron R  2.551328e-07 2.551328e-07    75.530    75.530
final/initial emission, photon +: modulus 0.666651, phase -44.095 degrees
mirrored event: phase of P = 75.530 degrees
linear polarization normal to final-state plane, LL, |M|^2 [GeV^-2]:
  direct 5.990516e-05; code A 5.990516e-05; code B 5.990516e-05
  coefficients A with amplitudes B (wrong) 2.412093e-04
  wrong/right = 4.0265
  photon phase shift A to B, helicity + minus helicity - = -101.898 degrees
photon perpendicular to beam, rotations (30, 50, 25) degrees:
  mixed/right = 1.0000
all assertions hold
```
